# Mean and variance of a diffuser's crossing time through a film

**Question**

I am working on an exercise about diffusion through a thin film. A particle starts at the face $x=0$, which reflects it, and the exercise is over when it first touches the far face $x=L$, which absorbs it. With diffusivity $D$, I have to show that the crossing time has mean $L^2/(2D)$ and variance $L^4/(6D^2)$.

For the mean I set $\langle x^2\rangle = 2Dt$ equal to $L^2$ and got $t=L^2/(2D)$. That agrees, but I don't trust it: the formula $2Dt$ belongs to a particle that nobody absorbs, and I have put an average position where a random time should be. For the variance I have no idea where to begin.

I would also like to know what the result says about a real case. The one I have in mind is a surplus oxygen atom that starts under the cap of a 5 nm HfO2 film on silicon, at 800 K, and is consumed at the silicon face. Is the mean a good guide to when it arrives, and what could spoil the formula?

**Answer**

Your suspicion is fair, but the argument for the mean can be repaired. The variance needs a better tool: treat the mean crossing time as a function of the starting point.

**Assumptions.** Motion is along $x$ only, $D$ is constant, and there is no drift. The path is continuous: the particle makes no long jumps, so averages of higher powers of its step vanish faster than the time step and can be dropped below. In a short time $dt$ the particle moves by a random $\xi$ with

$$\langle \xi\rangle = 0,\qquad \langle \xi^2\rangle = 2D\,dt ,$$

and what it does next depends on where it is, not on how it got there. Call the crossing time $\tau$, and for a start at $x$ define

$$T_1(x)=\langle\tau\rangle,\qquad T_2(x)=\langle\tau^2\rangle .$$

**Equations for the two moments**

Start at a point inside the film and wait for $dt$. The particle is now at $x+\xi$ and still needs a time $\tau'$, so $\tau = dt+\tau'$. (The chance of reaching a face from an interior point within $dt$ vanishes faster than $dt$, so it does not matter here.) Averaging gives

$$T_1(x) = dt + \langle T_1(x+\xi)\rangle
= dt + T_1(x) + \langle\xi\rangle T_1'(x) + \tfrac12\langle\xi^2\rangle T_1''(x)+\dots$$

The term in $\langle\xi\rangle$ is zero and the next one is $D\,T_1''\,dt$. Cancel $T_1(x)$ and divide by $dt$:

$$D\,T_1'' = -1 .$$

For the square, $\tau^2 = \tau'^2 + 2\tau'\,dt + dt^2$, so

$$T_2(x) = \langle T_2(x+\xi)\rangle + 2\,dt\,\langle T_1(x+\xi)\rangle + dt^2 .$$

To first order in $dt$, the first average is $T_2+D\,T_2''\,dt$ and the second term is $2T_1\,dt$. Hence

$$D\,T_2'' = -2\,T_1 .$$

**Boundary conditions**

A particle that starts at $x=L$ has already arrived, so $T_1(L)=T_2(L)=0$.

For the reflecting face, imagine a free particle at $y$ on the full line and look at $x=|y|$. This is the reflected motion, and absorption at $x=L$ means that $y$ reaches $+L$ or $-L$. Starts at $y$ and $-y$ are equivalent, so $T_1$ and $T_2$ are even functions of $y$. They are smooth at $y=0$, which is an ordinary point for the free particle, and a smooth even function has zero slope there:

$$T_1'(0)=T_2'(0)=0 .$$

**The mean**

Integrating $T_1''=-1/D$ from $0$ gives $T_1'(x)=-x/D$. Integrating again, with $T_1(L)=0$,

$$T_1(x)=\int_x^L \frac{u}{D}\,du=\frac{L^2-x^2}{2D},
\qquad T_1(0)=\frac{L^2}{2D}.$$

Your argument can now be put right. In each step before absorption, $y^2$ changes by $2y\xi+\xi^2$, whose average is $2D\,dt$ wherever the particle is. Over the whole journey, $y^2$ therefore grows on average by $2D\langle\tau\rangle$. At the end $y^2=L^2$ in every run, because that is where the run stops. So $L^2=2D\langle\tau\rangle$. The average is taken at the random stopping time, not at a fixed time.

**The variance**

Insert $T_1$ into the second equation:

$$T_2''=-\frac{L^2-x^2}{D^2}
\quad\Rightarrow\quad
T_2'(x)=-\frac{1}{D^2}\left(L^2x-\frac{x^3}{3}\right).$$

The constant of integration is zero because $T_2'(0)=0$. With $T_2(L)=0$,

$$T_2(x)=\frac1{D^2}\int_x^L\left(L^2u-\frac{u^3}{3}\right)du
=\frac1{D^2}\left[\frac{L^2(L^2-x^2)}{2}-\frac{L^4-x^4}{12}\right].$$

At $x=0$ the bracket is $L^4(\tfrac12-\tfrac1{12})=\tfrac5{12}L^4$, and so

$$\mathrm{Var}(\tau)=T_2(0)-T_1(0)^2=\left(\frac5{12}-\frac14\right)\frac{L^4}{D^2}=\frac{L^4}{6D^2}.$$

The standard deviation divided by the mean is $(1/\sqrt6)/(1/2)=\sqrt{2/3}\approx0.82$. Neither $L$ nor $D$ appears: a thicker film delays the particle but does not make its arrival relatively sharper.

**Other starting points**

For a start at $x$, subtract $T_1(x)^2=(L^2-x^2)^2/(4D^2)$ from $T_2(x)$. The terms in $L^2x^2$ are $-\tfrac12+\tfrac12=0$, and those in $x^4$ are $\tfrac1{12}-\tfrac14=-\tfrac16$, which leaves

$$\mathrm{Var}(\tau\,|\,x)=\frac{L^4-x^4}{6D^2}.$$

This makes sense. A particle from $0$ must first reach $x$, which is the original problem with $L$ replaced by $x$, and then go from $x$ to $L$. The two times are independent, so their variances $x^4/(6D^2)$ and $(L^4-x^4)/(6D^2)$ add up to the full one.

The formula for $T_1$ also shows what the reflecting face does. Keep the start at a fixed distance $d$ from the absorber, so $x=L-d$, and move the reflecting face away:

$$T_1=\frac{L^2-(L-d)^2}{2D}=\frac{2Ld-d^2}{2D}.$$

This grows without limit as $L\to\infty$. The mean is finite because the wall sends back particles that wander the wrong way.

**The whole distribution**

To say when the atom arrives, you need the probability $S(t)$ that it has not yet crossed. The density obeys $\partial p/\partial t=D\,\partial^2p/\partial x^2$, with zero slope at $x=0$ (no flux) and $p=0$ at $x=L$. The functions $\cos k_nx$ satisfy both conditions if

$$k_n=\frac{(2n+1)\pi}{2L},\qquad n=0,1,2,\dots$$

Each decays as $e^{-Dk_n^2t}$. Since $\int_0^L\cos^2k_nx\,dx=L/2$, and all the probability starts at $x=0$ where the cosines equal 1, each coefficient is $2/L$:

$$p(x,t)=\frac2L\sum_n\cos(k_nx)\,e^{-Dk_n^2t}.$$

Integrate over the film, using $\int_0^L\cos k_nx\,dx=\sin(k_nL)/k_n=(-1)^n/k_n$:

$$S(t)=\frac4\pi\sum_{n}\frac{(-1)^n}{2n+1}\exp\!\left[-\frac{(2n+1)^2\pi^2Dt}{4L^2}\right].$$

At late times the first term dominates and $S$ falls exponentially, so both moments are finite, as assumed above.

**Your oxygen atom**

I take $D=10^{-16}\ \mathrm{cm^2/s}=0.01\ \mathrm{nm^2/s}$ at 800 K. This is a rough order of magnitude for an effective diffusivity, not a property you should rely on for your film. Treating it as given,

$$\frac{L^2}{D}=\frac{(5\ \mathrm{nm})^2}{0.01\ \mathrm{nm^2/s}}=2500\ \mathrm{s},$$

$$\langle\tau\rangle=\frac{2500\ \mathrm{s}}2=1250\ \mathrm{s}\approx21\ \mathrm{min},
\qquad
\sigma=\frac{2500\ \mathrm{s}}{\sqrt6}\approx1020\ \mathrm{s}\approx17\ \mathrm{min}.$$

The first term of $S$ is enough for the percentages. Setting it equal to $\tfrac12$ gives the median,

$$t_{1/2}=\frac{4L^2}{\pi^2D}\ln\frac8\pi\approx947\ \mathrm{s},$$

and setting it equal to $0.05$ gives about 3280 s for the time by which 95% of such atoms have crossed. At the mean time itself, $Dt/L^2=\tfrac12$ and $S=(4/\pi)e^{-\pi^2/8}\approx0.37$.

So the mean sets the time scale but is a poor forecast for one atom: more than a third are still in the film when it has passed. The 17 minutes are the spread between atoms, not the error of a measured average. For 100 independent atoms, the average time would have a standard deviation ten times smaller.

**What could spoil the formula**

*Discrete hops.* Suppose the atom hops by $a=0.25$ nm, so $N=L/a=20$, at a rate $\Gamma=D/a^2=0.16\ \mathrm{s^{-1}}$ each way. Let $u_n$ be the mean time from site $n$ to the first arrival at $n+1$. Site 0 is a mirror: both hops of the free particle lead to site 1, so $u_0=1/(2\Gamma)$. From a later site, half of the hops go back, and then the atom needs $u_{n-1}+u_n$:

$$u_n=\frac1{2\Gamma}+\frac12(u_{n-1}+u_n)
\;\Rightarrow\; u_n=u_{n-1}+\frac1\Gamma=\frac{n+\frac12}{\Gamma}.$$

The sum from $n=0$ to $N-1$ is $N^2/(2\Gamma)=L^2/(2D)$, so the mean survives unchanged. If site 0 instead has the single rate $\Gamma$ to the right, every $u_n$ grows by $1/(2\Gamma)$ and the mean by the fraction $1/N$, or 5%. That is the ambiguity in where the wall lies on the scale of one hop.

*Imperfect absorption.* Let the last hop have the lower rate $f\Gamma$. From site $N-1$ the total rate is $(1+f)\Gamma$, and the atom goes back with probability $1/(1+f)$:

$$u_{N-1}=\frac{1}{(1+f)\Gamma}+\frac{u_{N-2}+u_{N-1}}{1+f}
\;\Rightarrow\; u_{N-1}=\frac{N-\frac12}{f\Gamma}.$$

The mean grows by $(N-\tfrac12)(1/f-1)/\Gamma$. With $kT=0.0689$ eV, an extra barrier of 0.1 eV gives $f=e^{-0.1/0.0689}\approx0.234$, and the mean becomes 32% longer.

*A leaky cap.* Suppose that at site 0 the atom enters the cap for good at $g$ times the rate at which it hops into the film. Let $P_n$ be the probability of reaching the silicon from site $n$. Away from the ends $P_n$ is the average of its neighbours, so it is linear in $n$, and $P_1=P_0+(1-P_0)/N$. At site 0, $P_0=P_1/(1+g)$. Together these give $gP_0=(1-P_0)/N$, or

$$P_0=\frac1{1+Ng}.$$

For an extra barrier of 0.5 eV into the cap, $Ng=20\,e^{-0.5/0.0689}\approx0.014$, and about 1.4% of the atoms are lost.

*An electric field.* This can matter much more, since oxygen in an oxide can move as an ion. A drift velocity $v$ toward the absorber makes $\langle\xi\rangle=v\,dt$, so the first equation becomes $D\,T_1''+v\,T_1'=-1$. The slope at $x=0$ is still zero, because the mirrored particle feels a mirrored force. Multiplying by $e^{vx/D}/D$ turns the left side into $(T_1'e^{vx/D})'$, and integration from 0 gives

$$T_1'(x)=-\frac{1-e^{-vx/D}}{v}.$$

Let $\phi=vL/D$. By the Einstein relation, $v=D\times\text{force}/kT$, so $\phi$ is the drop in the ion's energy across the film divided by $kT$. Integrating from $0$ to $L$,

$$T_1(0)=\frac Lv-\frac D{v^2}\left(1-e^{-\phi}\right)
=\frac{L^2}{2D}\cdot\frac{2(\phi-1+e^{-\phi})}{\phi^2}.$$

As $\phi\to0$ the last factor tends to 1. For large positive $\phi$ it tends to $2/\phi$, and the mean to the plain drift time $L/v$. For a doubly charged ion and a drop of 0.1 V, a field of 0.2 MV/cm, $|\phi|=0.2/0.0689\approx2.9$. The mean is multiplied by 0.46 if the field helps and by 3.4 if it opposes.

*Temperature.* If $D$ comes from a single activated hop with a rough attempt rate of $10^{13}\ \mathrm{s^{-1}}$, the barrier is $kT\ln(10^{13}/0.16)\approx2.2$ eV. With that barrier, a film at 810 K instead of 800 K has a mean crossing time 32% shorter.

**How far to trust the 21 minutes.** A thickness of 5 nm is realistic for a thin dielectric film, but the diffusivity is the weak point. A value ten times larger gives a mean of 125 s, and one ten times smaller gives 12,500 s, with $L$ held fixed. The error can be far larger than that. A diffusivity measured with tracer atoms averages over oxygen that mostly sits on lattice sites, whereas a surplus atom that moves freely between them can be faster by many orders of magnitude. With the attempt rate and hop length used above, a barrier of 1.2 eV instead of 2.2 eV would bring the mean below a millisecond. For a real forecast you need a $D$ that describes the surplus atom itself, including any time it spends trapped. Even then, if capture is equally likely everywhere in the film and the atom is trapped only a few times on its way, but for long, the spread is larger than $\sqrt{2/3}$ of the mean. The model also treats the film as uniform, whereas grain boundaries or unevenly spread traps can make $D$ vary from place to place. Apart from the uncertainty in $D$ itself, the uniform field moves the mean furthest among the effects estimated above, for these trial inputs. The simple formula therefore suits a neutral diffuser, or an ion whose energy varies by much less than $kT$ everywhere along its path. A small drop from face to face is not enough: a smooth hump or well of 0.2 eV in mid-film, with no net drop, roughly doubles the mean. An ion under a metal cap is also held back by its image charge. A rough continuum estimate for a doubly charged ion 0.2 to 0.4 nm from the metal, with a permittivity of 16 to 22, gives a binding of 0.16 to 0.45 eV and a mean about 2 to 40 times longer, with no voltage applied. If, in addition, the film is uniform, trapping is either absent or so frequent that it averages out, the cap holds the atom back, and the silicon takes it up readily with no separate oxide layer in between, $L^2/(2D)$ gives the time scale and $\sqrt{2/3}$ of it gives the spread.
